**Morel–Anderson pseudopotential from the two-cutoff gap equation and from full-band Eliashberg theory**

For an attraction $\lambda$ acting at $|\xi|<\omega_D$ and a static repulsion $\mu$ acting at $|\xi|<E_F$, the mean-field gap equation gives $\mu^*=\mu/(1+\mu L)$ with $L=\ln(E_F/\omega_D)$, $T_c=(2e^\gamma/\pi)\,\omega_D\,e^{-1/(\lambda-\mu^*)}$ and $\Delta_2/\Delta_1=-\mu^*/(\lambda-\mu^*)$, where $\Delta_1$ and $\Delta_2$ are the gaps below and above $\omega_D$. The program solves the two-component problem symbolically and, independently, diagonalizes or iterates the kernel on a grid in $\xi$. It asserts agreement for $T_c$, the gap ratio, the equal-time pair amplitude, the $T=0$ gap, several values of $\mu$, a lowered cutoff, an asymmetric band and the isotope exponent, and it asserts that the eigenvalue stays below its derived limit for $\lambda=0.9\mu^*$. With $\omega_D=25$ meV, $E_F=5000$ meV, $\lambda=0.4$, $\mu=0.6$ the output shows $\mu^*=0.1436$, $T_c=0.574$ meV (6.66 K) and $\Delta_2/\Delta_1=-0.560$. The second part solves the linearized Eliashberg equations for an Einstein phonon $\Omega=25$ meV with $\lambda=0.8$, $\mu=1$ over the full band. It asserts a single node between $\Omega$ and $5\Omega$, a negative plateau, no node up to $E_F$ for $\mu=0$, and agreement within 5% with the equations cut at a frequency $\omega_c$ and using $\mu^*(\omega_c)=\mu/[1+\mu\ln(E_F/\omega_c)]$. The output shows $T_c=0.717$ meV, a node at $1.75\,\Omega$ on the Matsubara axis, and cut-off results within 0.5% of the computed full-band $T_c$, which itself lies about 0.5% too low because the frequency sum is truncated.

## Numerical verification

```python
# Morel-Anderson pseudopotential. Energies and temperatures in meV, k_B = 1.
# Model: N0 V(xi,xi') = -lam [|xi|,|xi'| < wD] + mu, flat band |xi| < EF.
# Claims: mu* = mu/(1+mu L), L = ln(EF/wD); Tc = (2 e^gamma/pi) wD exp(-1/(lam-mu*));
# gap D1 below wD, D2 above, D2/D1 = -mu*/(lam-mu*); D1(T=0) = wD/sinh(1/(lam-mu*));
# equal-time pair amplitude reduced by 1/(1+mu L); isotope exponent (1-(D2/D1)^2)/2.
# K1, K2: integrals of tanh(xi/2T)/xi over (0,wD), (wD,EF).
# Second part: linearized Eliashberg equations (Einstein phonon Om, static mu, finite
# band) against the standard cut-off equations with mu*(wc) = mu/(1+mu ln(EF/wc)).
import numpy as np, sympy as sp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.integrate import quad, solve_ivp
from scipy.sparse.linalg import LinearOperator, eigsh
from scipy.constants import physical_constants

kB = physical_constants['Boltzmann constant in eV/K'][0]*1e3   # meV/K
pref = 2*np.exp(np.euler_gamma)/np.pi
def show(label, v, unit=''): print(f"{label} = {v:.6g} {unit}".rstrip())
def close(a, b, tol): assert abs(a/b-1) < tol, (a, b)
def mustar(mu, L): return mu/(1+mu*L)

# symbolic solution of the two-component gap equation
l_, m_, K1_, K2_ = sp.symbols('lam mu K1 K2', positive=True)
Msym = sp.Matrix([[(l_-m_)*K1_, -m_*K2_], [-m_*K1_, -m_*K2_]])
sol = sp.solve((Msym-sp.eye(2)).det(), K1_)[0]
ms_ = m_/(1+m_*K2_)
assert sp.simplify(1/sol-(l_-ms_)) == 0
assert sp.simplify(((1-Msym[0, 0])/Msym[0, 1]).subs(K1_, sol)+ms_/(l_-ms_)) == 0

# gap kernel discretized in xi, no piecewise-constant ansatz
gx, gw = np.polynomial.legendre.leggauss(8)
def half(wD, E, xmin):
    n = int(np.ceil(np.log(wD/xmin)/0.6))
    e = np.concatenate([[0.], np.geomspace(xmin, wD, n+1), np.geomspace(wD, E, 13)[1:]])
    a, b = e[:-1, None], e[1:, None]
    return (0.5*(a+b)+0.5*(b-a)*gx).ravel(), (0.5*(b-a)*gw).ravel()
def grid(wD, Em, Ep, xmin=0.025):
    xm, wm = half(wD, Em, xmin); xp, wp = half(wD, Ep, xmin)
    return np.concatenate([-xm, xp]), np.concatenate([wm, wp])
def potential(x, lam, mu, wph):
    low = (np.abs(x) < wph).astype(float)
    return mu-lam*np.outer(low, low)
def top(T, x, w, V):
    s = np.sqrt(w*np.tanh(np.abs(x)/(2*T))/(2*np.abs(x)))
    ev, u = eigh(-s[:, None]*V*s[None, :], subset_by_index=[len(x)-1, len(x)-1])
    return ev[0], u[:, 0]/s, s*s
def tc_grid(lam, mu, wD, Em, Ep):
    x, w = grid(wD, Em, Ep); V = potential(x, lam, mu, wD)
    return np.exp(brentq(lambda t: top(np.exp(t), x, w, V)[0]-1,
                         np.log(0.05), np.log(5.), xtol=1e-12))
def Kint(a, b, T):
    pts = [p for p in (T, 5*T, 50*T, 500*T) if a < p < b]
    f = lambda z: np.tanh(z/(2*T))/z if z > 0 else 1/(2*T)
    return quad(f, a, b, points=pts, epsabs=1e-12, epsrel=1e-12, limit=400)[0]

wD, EF, lam, mu = 25., 5000., 0.4, 0.6
L = np.log(EF/wD); ms = mustar(mu, L); r = -ms/(lam-ms)
print(f"inputs: wD = {wD:g} meV, EF = {EF:g} meV, lam = {lam:g}, mu = {mu:g}")
show("2 e^gamma/pi", pref); show("L = ln(EF/wD)", L); show("mu L", mu*L)
show("mu*", ms); show("bound 1/L", 1/L); show("lam - mu*", lam-ms)
show("K1 at Tc = 1/(lam-mu*)", 1/(lam-ms))

# logarithmic forms of K1, K2 at a temperature where the tail is visible
Tt = wD/4; bound = 2*Tt/wD*np.exp(-wD/Tt)
assert 0 < Kint(0, wD, Tt)-np.log(pref*wD/Tt) < bound
assert 0 < L-Kint(wD, EF, Tt) < bound

Tc = tc_grid(lam, mu, wD, EF, EF); Tc_f = pref*wD*np.exp(-1/(lam-ms))
close(Tc, Tc_f, 1e-7)
print(f"Tc formula = {Tc_f:.6g} meV = {Tc_f/kB:.5g} K; grid = {Tc:.6g} meV")
show("tail bound 2(T/wD)exp(-wD/T) at Tc", 2*Tc/wD*np.exp(-wD/Tc))
x, w = grid(wD, EF, EF); V = potential(x, lam, mu, wD); low = np.abs(x) < wD
_, D, wk = top(Tc, x, w, V); D = D/D[low].mean()
assert np.all(D[low] > 0) and np.all(D[~low] < 0)
close(D[~low].mean(), r, 1e-7)
print(f"D2/D1 formula = {r:.6g}; grid = {D[~low].mean():.6g}")
Flow, Fhigh = (wk*D)[low].sum(), (wk*D)[~low].sum()
close((Flow+Fhigh)/Flow, 1/(1+mu*L), 1e-7)
print(f"F/D1: low shell = {Flow:.6g}, high shell = {Fhigh:.6g}, total = {Flow+Fhigh:.6g}")
show("F total/F low", (Flow+Fhigh)/Flow)

# nonlinear T = 0 equation, damped iteration from a nodeless start
G = np.ones_like(x)
for _ in range(2000):
    G = G+0.25*(-V@(w*G/(2*np.sqrt(x*x+G*G)))-G)
D1, D2 = G[low].mean(), G[~low].mean()
D1_f = wD/np.sinh(1/(lam-ms))
dK2 = -(r*D1_f)**2/4*(1/wD**2-1/EF**2)
close(D1, D1_f, 1e-4)          # neglects dK2
close(D1, wD/np.sinh(1/(lam-mustar(mu, L+dK2))), 1e-6)
close(D2/D1, r, 1e-4)
print(f"T=0: D1 formula = {D1_f:.6g} meV; grid D1 = {D1:.6g} meV, D2 = {D2:.6g} meV")
show("K2 - L at T=0", dK2); show("2 D1/Tc", 2*D1/Tc)

# effective repulsion extracted from the numerical Tc
T0 = tc_grid(lam, 0., wD, EF, EF); close(T0, pref*wD*np.exp(-1/lam), 1e-4)
print(f"mu = 0: Tc = {T0:.5g} meV = {T0/kB:.5g} K")
for m in (0.3, 1.0, 50.):
    t = tc_grid(lam, m, wD, EF, EF); eff = lam-1/Kint(0, wD, t)
    close(eff, mustar(m, L), 1e-6); assert eff < 1/L
    print(f"mu = {m:g}: mu* from grid = {eff:.6g}, Tc = {t:.5g} meV")

# no scale separation, and the threshold lam = mu*
assert top(0.05, x, w, potential(x, lam, mu, 2*EF))[0] < 1e-10
lsub = 0.9*ms; rho_inf = lsub*mu*L/(mu-lsub); rhos = []
for f in (1e-3, 1e-6, 1e-9):
    xs, ws = grid(wD, EF, EF, 0.1*f*wD)
    rhos.append(top(f*wD, xs, ws, potential(xs, lsub, mu, wD))[0])
assert rhos[0] < rhos[1] < rhos[2] < rho_inf < 1
print(f"lam = 0.9 mu* = {lsub:.5g}: limit rho = {rho_inf:.5g}")
print("rho at T/wD = 1e-3, 1e-6, 1e-9: " + ", ".join(f"{q:.5g}" for q in rhos))

# shell T-matrix, cutoff flow, asymmetric band, isotope exponent
A = V[np.ix_(~low, ~low)]*wk[~low][None, :]
close(np.linalg.solve(np.eye(len(A))+A, np.full(len(A), mu))[0], ms, 1e-8)
rad = np.abs(np.linalg.eigvals(A)).max(); close(rad, mu*L, 1e-8); assert rad > 1
Lam = 250.
muL = solve_ivp(lambda s, y: -y**2, (0, np.log(EF/Lam)), [mu], rtol=1e-11, atol=1e-13).y[0, -1]
TL = tc_grid(lam, muL, wD, Lam, Lam); close(TL, Tc, 1e-6)
print(f"cutoff {Lam:g} meV: mu = {muL:.6g}, Tc = {TL:.6g} meV")
Em, Ep = 2000., 8000.; msa = mustar(mu, np.log(np.sqrt(Em*Ep)/wD))
Ta = tc_grid(lam, mu, wD, Em, Ep); close(Ta, pref*wD*np.exp(-1/(lam-msa)), 1e-7)
print(f"band -{Em:g}..{Ep:g} meV: mu* = {msa:.6g}, Tc = {Ta:.6g} meV")
h = 0.01
al = np.log(tc_grid(lam, mu, wD*np.exp(h), EF, EF)/tc_grid(lam, mu, wD*np.exp(-h), EF, EF))/(4*h)
close(al, 0.5*(1-r*r), 1e-4)
print(f"isotope exponent formula = {0.5*(1-r*r):.5g}; finite difference = {al:.5g}")

# Eliashberg: full band, 2N Matsubara frequencies, FFT convolution
Om, lamE, muE, N = 25., 0.8, 1.0, 32768
def full(T, mu_):
    M = 2*N; om = np.pi*T*(2*(np.arange(M)-N)+1)
    d = np.arange(2*M); d = np.minimum(d, 2*M-d)
    kf = np.fft.rfft(lamE*Om**2/(Om**2+(2*np.pi*T*d)**2))
    conv = lambda v: np.fft.irfft(np.fft.rfft(v, 2*M)*kf, 2*M)[:M]
    wt = om.copy()
    for _ in range(6): wt = om+conv(2*T*np.arctan(EF/wt))
    s = np.sqrt(2*T*np.arctan(EF/np.abs(wt))/np.abs(wt))
    def act(u):
        y = s*np.ravel(u); return conv(y)-mu_*y.sum()
    op = LinearOperator((M, M), matvec=lambda u: s*act(u), dtype=float)
    ev, u = eigsh(op, k=1, which='LA', v0=s*Om**2/(Om**2+om**2), tol=1e-10)
    phi = act(u[:, 0])/ev[0]; phi = phi/(phi[N]*om[N]/wt[N])   # Delta(omega_0) = 1
    return ev[0], om[N:], wt[N:], phi[N:], (s*s)[N:]
def reduced(T, Nc, mu_c):
    n = np.arange(Nc); lf = lambda k: lamE*Om**2/(Om**2+(2*np.pi*T*k)**2)
    wt = np.pi*T*(2*n+1+2*np.cumsum(lf(n))-lamE)
    s = np.sqrt(np.pi*T/wt)
    K = lf(n[:, None]-n[None, :])+lf(n[:, None]+n[None, :]+1)-2*mu_c
    return np.linalg.eigvalsh(s[:, None]*K*s[None, :])[-1]
TE = np.exp(brentq(lambda t: full(np.exp(t), muE)[0]-1, np.log(0.1), np.log(2.5), xtol=1e-6))
_, om, wt, phi, Tg = full(TE, muE); Del = phi*om/wt
print(f"Eliashberg inputs: Om = {Om:g} meV, EF = {EF:g} meV, lam = {lamE:g}, mu = {muE:g}")
print(f"full-band Tc = {TE:.4g} meV = {TE/kB:.4g} K")
show("highest frequency/EF", om[-1]/EF); show("Z(omega_0)", wt[0]/om[0])
flips = np.nonzero(np.diff(np.sign(Del)))[0]; assert len(flips) == 1
j = flips[0]; node = om[j]+(om[j+1]-om[j])*Del[j]/(Del[j]-Del[j+1])
assert Om < node < 5*Om
print(f"node = {node:.4g} meV; node/Om = {node/Om:.4g}")
for f in (1, 2, 5, 20, 200):
    print(f"Delta({f} Om)/Delta(omega_0) = {np.interp(f*Om, om, Del):.4g}")
plat = Del[(om > 20*Om) & (om < EF)]
assert plat.max() < 0 and plat.min()/plat.max() < 1.05
_, om0, _, phi0, _ = full(TE, 0.); assert np.all(phi0[om0 < EF] > 0)

big = np.pi*TE*(2*np.arange(2000000)+1); terms = 4*TE*np.arctan(EF/big)/big
tail = 2/np.pi*EF/(big[-1]+np.pi*TE)
close(terms.sum()+tail, Kint(0, EF, TE), 1e-6)
for f in (10, 20):
    Nc = int(round(f*Om/(2*np.pi*TE))); wc = 2*np.pi*TE*Nc
    Ti2 = sum((-1)**k*(wc/EF)**(2*k+1)/(2*k+1)**2 for k in range(12))
    Lc = np.log(EF/wc)+2/np.pi*Ti2
    close(terms[Nc:].sum()+tail, Lc, 1e-4)
    Ltr = Lc-2/np.pi*EF/om[-1]     # the numerical sum ends at om[-1]
    pred = -mustar(muE, Ltr)*2*(Tg*phi)[:Nc].sum()
    close(np.interp(EF, om, Del), pred, 0.02)
    Tr = brentq(lambda T: reduced(T, Nc, mustar(muE, np.log(EF/(2*np.pi*T*Nc))))-1,
                0.5*TE, 2*TE, xtol=1e-9)
    close(Tr, TE, 0.05)            # neglected: O(Om/EF) and O(Om^2/wc^2), both up to logarithms; truncation
    rb = reduced(TE, Nc, muE); assert rb < 0.9
    print(f"wc = {wc:.4g} meV: ln(EF/wc) = {np.log(EF/wc):.4g}, Lc = {Lc:.4g}, "
          f"mu* = {mustar(muE, np.log(EF/wc)):.4g}")
    print(f"  folded Tc = {Tr:.4g} meV, ratio to full = {Tr/TE:.4f}, folded plateau = {pred:.4g}")
    print(f"  eigenvalue at full Tc with bare mu cut at wc = {rb:.4g}")
print("OK")
```

It prints:

```
inputs: wD = 25 meV, EF = 5000 meV, lam = 0.4, mu = 0.6
2 e^gamma/pi = 1.13387
L = ln(EF/wD) = 5.29832
mu L = 3.17899
mu* = 0.143575
bound 1/L = 0.188739
lam - mu* = 0.256425
K1 at Tc = 1/(lam-mu*) = 3.89978
Tc formula = 0.573916 meV = 6.66 K; grid = 0.573916 meV
tail bound 2(T/wD)exp(-wD/T) at Tc = 5.54504e-21
D2/D1 formula = -0.559912; grid = -0.559912
F/D1: low shell = 3.89978, high shell = -2.96659, total = 0.933187
F total/F low = 0.239292
T=0: D1 formula = 1.01273 meV; grid D1 = 1.01269 meV, D2 = -0.567035 meV
K2 - L at T=0 = -0.000128611
2 D1/Tc = 3.52906
mu = 0: Tc = 2.3268 meV = 27.002 K
mu = 0.3: mu* from grid = 0.115853, Tc = 0.83963 meV
mu = 1: mu* from grid = 0.158773, Tc = 0.4489 meV
mu = 50: mu* from grid = 0.188029, Tc = 0.25331 meV
lam = 0.9 mu* = 0.12922: limit rho = 0.87255
rho at T/wD = 1e-3, 1e-6, 1e-9: 0.41821, 0.55609, 0.62867
cutoff 250 meV: mu = 0.214482, Tc = 0.573916 meV
band -2000..8000 meV: mu* = 0.148327, Tc = 0.533174 meV
isotope exponent formula = 0.34325; finite difference = 0.34325
Eliashberg inputs: Om = 25 meV, EF = 5000 meV, lam = 0.8, mu = 1
full-band Tc = 0.717 meV = 8.321 K
highest frequency/EF = 29.5255
Z(omega_0) = 1.79444
node = 43.68 meV; node/Om = 1.747
Delta(1 Om)/Delta(omega_0) = 0.4477
Delta(2 Om)/Delta(omega_0) = -0.1063
Delta(5 Om)/Delta(omega_0) = -0.568
Delta(20 Om)/Delta(omega_0) = -0.675
Delta(200 Om)/Delta(omega_0) = -0.6797
wc = 247.8 meV: ln(EF/wc) = 3.005, Lc = 3.036, mu* = 0.2497
  folded Tc = 0.7201 meV, ratio to full = 1.0043, folded plateau = -0.6757
  eigenvalue at full Tc with bare mu cut at wc = 0.7004
wc = 500.1 meV: ln(EF/wc) = 2.302, Lc = 2.366, mu* = 0.3028
  folded Tc = 0.7165 meV, ratio to full = 0.9992, folded plateau = -0.6778
  eigenvalue at full Tc with bare mu cut at wc = 0.8005
OK
```
